The eighteen-electron gap and the spin moment of half-Heusler compounds

Q: TiNiSn and TiCoSb consist of metals and near-metals, yet both are semiconductors. What do they share?

A: They share an electron count. Counting electrons outside closed inner shells, TiNiSn has 4 + 10 + 4 = 18 per formula unit and TiCoSb has 4 + 9 + 5 = 18. The primitive cell holds one formula unit, and each band holds two electrons per cell. Eighteen electrons therefore fill nine bands, provided that the highest energy of band 9 in the whole Brillouin zone lies below the lowest energy of band 10. We have to find out why a gap should come after the ninth band.

Q: Which orbitals do you count, and where do the atoms sit?

A: Write the compound as XYZ, with X the early transition metal, Y the late one and Z the sp element. With cubic lattice constant a, Z is at the origin, Y at a(1/4,1/4,1/4) and X at a(1/2,1/2,1/2), each repeated on a face-centred cubic lattice. I keep one s and three p orbitals on Z and five d orbitals on each metal, 14 in all. The treatment is a mean-field band theory with an orthogonal basis and two-centre hopping. The s shells of the metals are put back later.

Q: Where does tetrahedral symmetry enter?

A: Every site has the point group Td. Y has four X and four Z neighbours, each set forming a tetrahedron. X has four Y neighbours in a tetrahedron and six Z neighbours in an octahedron; the tetrahedron removes the inversion centre.

The operations of Td permute x, y, z and change an even number of signs, so they leave the product xyz unchanged. Hence yz transforms like x, xz like y, and xy like z. These three d orbitals carry the same label as the p orbitals, t2. The other two, 3x²−r² and y²−z², form the pair e. An s orbital has label a1. At Γ, where all Bloch phases are 1, the 14 orbitals give:

Z: a1 + t2
Y: e + t2
X: e + t2

Equal labels may mix and different labels may not. There are thus one a1 level, two e levels and three t2 levels. If the gap leaves the upper e and the highest t2 empty, the filled set is

a1 + e + 2 t2 = 1 + 2 + 6 = 9 bands,

and e + t2 = 5 bands are empty. Counting four sp bands plus five bonding d bands gives the same nine.

Q: Do the d orbitals on X and Y really mix at Γ, or could the four bonds cancel?

A: They can be summed by hand. Write a d orbital as r·Qr, with Q a symmetric traceless matrix normalised to Tr Q² = 1. For a bond along the unit vector n, its σ part is the component along √(3/2)(nnᵀ − I/3). Its π parts are the components along (neᵀ + enᵀ)/√2, for the two unit vectors e perpendicular to n. Squaring the components gives the weights

wσ = (3/2)(n·Qn)²
wπ = 2[|Qn|² − (n·Qn)²]
wδ = 1 − wσ − wπ.

The bracket is the squared length of the part of Qn perpendicular to n. The hopping between two like orbitals is wσVσ + wπVπ + wδVδ.

Take n = (1,1,1)/√3. For y²−z², Q = diag(0,1,−1)/√2, so Qn = (0,1,−1)/√6. Then n·Qn = 0 and |Qn|² = 1/3, which gives weights 0, 2/3, 1/3. For xy, Qn = (1,1,0)/√6, so (n·Qn)² = 2/9 and |Qn|² = 1/3, which gives weights 1/3, 2/9, 4/9.

The other three bonds follow by changing two signs. This changes each orbital at most by a sign, which cancels between like orbitals, so all four bonds contribute equally:

V_e = (8Vπ + 4Vδ)/3
V_t2 = (12Vσ + 8Vπ + 16Vδ)/9.

I use round, rough parameters in the regime of TiNiSn: Vσ = −0.75, Vπ = 0.50 and Vδ = −0.10 eV. Then V_e = (4.0 − 0.4)/3 = 1.20 eV and V_t2 = (−9.0 + 4.0 − 1.6)/9 = −0.73 eV. Neither sum cancels.

Q: What does this mixing do to the levels?

A: The e pair is a two-level problem. Let E_X and E_Y be the e energies before X-Y mixing. The determinant condition (E_X − E)(E_Y − E) = V_e² gives

E = (E_X + E_Y)/2 ± √{[(E_X − E_Y)/2]² + V_e²}.

The atomic d levels are −0.6 eV on Ti and −2.0 eV on Ni. Hopping within each metal sublattice shifts them, with parameters Uσ = −0.12 and Uπ = 0.06 eV for Ti, −0.03 and 0.015 eV for Ni, and no δ term. Of the twelve neighbours of a y²−z² orbital, four lie in the yz plane. For n = (0,1,1)/√2 the weights are wσ = 0 and wπ = 1. The other eight are like n = (1,1,0)/√2, with wσ = 3/16 and wπ = 1/4. The shift at Γ is

4Uπ + 8(3Uσ/16 + Uπ/4) = 1.5Uσ + 6Uπ.

This gives E_X = −0.6 − 0.18 + 0.36 = −0.420 eV and E_Y = −2.0 − 0.045 + 0.09 = −1.955 eV. Their mean is −1.19 eV and half their difference is 0.77 eV. The root is √(0.77² + 1.20²) = 1.42 eV, so the levels are −2.61 and +0.24 eV. The lower pair is bonding and mostly Ni, with 0.23 of its weight on Ti. The upper pair is antibonding, with 0.77 on Ti.

The t2 problem has three members, because Sn p joins in. At Γ it mixes with Ni d by 1.05 eV. It does not mix directly with Ti d, because opposite Sn neighbours of a Ti atom contribute p-d hoppings of opposite sign. Diagonalisation gives t2 levels at −3.23, −1.36 and −0.26 eV. Two lie below the gap and one above, and the a1 level is at −9.0 eV. The filled labels are therefore those counted above.

The set at −1.36 eV, the top of the valence band, has weights 0.30 on Ti d and 0.23 on Ni d, leaving 0.47 on Sn p. "Four sp bands and five d bands" is thus a way of counting, and does not describe each band's composition.

Q: You have counted at one point of the zone. Why should the number hold elsewhere?

A: The ordered band energies are continuous in k. If some energy window is free of states at every k, no band can cross it, and the number below it stays at its Γ value, nine. The Γ labels themselves do not carry over, since a general k has lower symmetry. Whether the window exists is a matter of energies, which symmetry alone does not settle.

In this model it exists. The valence top is at Γ. On a mesh of 16 points per direction, the lowest conduction energy is −0.646 eV, at (2π/a)(0,0,0.75), on the line from Γ to X. The indirect gap is −0.646 + 1.364 ≈ 0.72 eV. Meshes of 8 and 12 points agree with this within 0.002 eV. The actual minimum lies between mesh points, near (2π/a)(0,0,0.71), and is about 0.003 eV lower.

The Γ labels also explain why 16 or 20 electrons would not do here. Bands 7 to 9 meet in a t2 triplet, so no gap can follow band 8. Bands 10 to 12 meet in another, so none can follow band 10.

Q: Is d-d hybridisation the cause of the gap?

A: For these parameters, yes, in a definite sense. I scale the Ni-Ti d-d hopping and hold every other parameter fixed. At strengths 0, 0.25, 0.50, 0.75 and 1, the separation between the top of band 9 and the bottom of band 10 is −0.19, −0.07, 0.19, 0.48 and 0.72 eV. A negative value means overlapping bands, hence a semimetal. The gap opens between one quarter and one half of the full hopping. This makes the d-d hopping necessary only with the other parameters fixed. With it switched off, a gap of about 0.7 eV remains if the Sn p to Ni d hopping is also removed, and of about 0.4 eV if the hopping within each metal sublattice is removed instead. The Ni-Ti hopping overcomes an overlap that those other hoppings create.

Q: Then would strong hybridisation suffice, even if the two metals had equal d levels?

A: No, and the point X, k = (2π/a)(1,0,0), shows why. Consider y²−z² on either metal.

Along the tetrahedral bonds (a/4)(s₁,s₂,s₃), with each s = ±1 and s₁s₂s₃ = 1, the Bloch phase is exp(iπs₁/2) = is₁. A hopping from y²−z² to another orbital changes from bond to bond with the sign pattern of that other orbital. After multiplication by s₁, the sum over four bonds vanishes unless that pattern is also s₁. This leaves yz, since s₂s₃ = s₁, and p_x. But exchanging y and z leaves the bond (1,1,1) in place, reverses y²−z², and leaves yz and p_x unchanged. Those hoppings are therefore zero too.

For Ti there remain the six Sn neighbours. The two members of each opposite pair have equal phases at X, so their p hoppings cancel. For Sn s, the bonds along x give zero, and those along y cancel those along z. Within one metal sublattice, the mirror planes forbid mixing with yz, xz and xy, and the exchange of y and z forbids mixing with 3x²−r².

Both y²−z² orbitals are thus nonbonding at X. Their energies contain the sublattice shift alone. The four neighbours in the yz plane have phase +1 and the other eight −1, so the shift is

4Uπ − 8(3Uσ/16 + Uπ/4) = 2Uπ − 1.5Uσ.

The Ti level is −0.6 + 0.12 + 0.18 = −0.30 eV, and the Ni level is −2.0 + 0.03 + 0.045 ≈ −1.93 eV. One is empty and the other filled, so the gap cannot exceed their separation of about 1.63 eV, however strong the Ni-Ti hopping, as long as they stay on opposite sides of the gap. When I set the Ti level equal to the Ni level and remove d-d hopping within each sublattice, bands 9 and 10 touch at X. They still touch when the Ni-Ti d-d hopping is doubled. With the hopping within each sublattice restored, equal atomic levels would leave the two nonbonding states only about 0.2 eV apart. At the parameters used here, the gap of 0.72 eV therefore needs different d levels as well as hybridisation.

Q: What if the levels differ greatly, as in an ionic picture?

A: Then the count of nine follows without reference to bonding. Let A be the Hamiltonian block of the nine Z and Y orbitals, and D the block of the five X orbitals. By the min-max principle, λ9 is the smallest value that the maximum energy can take over all nine-dimensional subspaces. The A orbitals span one such subspace, so λ9 ≤ max A. Likewise, λ10 is the largest value that the minimum energy can take over all five-dimensional subspaces, so λ10 ≥ min D. Taking the extremes over the zone,

gap ≥ min D − max A.

The coupling between the blocks does not appear. If the blocks are separated, hybridisation between them cannot close the gap. With the Ti level raised to +0.5 eV, the blocks are 0.91 eV apart and the full gap is about 1.44 eV. At the original Ti level, block D lies 1.1 eV lower, so the blocks overlap by about 0.19 eV. The bound then guarantees nothing, and the hybridisation has to open the gap.

The ionic limit would put 8 electrons on Sn, 10 in Ni d and none in Ti d. The model gives 7.2, 8.5 and 2.3. These populations depend on the chosen basis, but in this basis the bonding is well away from the ionic limit.

Q: How does the same gap fix a magnetic moment?

A: Let Z_t be the total number of valence electrons per formula unit. Suppose a magnetic compound keeps the gap after band 9 in the spin-down channel, and the Fermi level lies in that gap. Then

N↓ = 9
N↑ = Z_t − 9
M = N↑ − N↓ = Z_t − 18,

in Bohr magnetons per formula unit, for the spin moment with g = 2. This is the "Z minus 18" rule. MnCoSb has 21 electrons and would have M = 3; MnNiSb has 22 and would have M = 4. Both values assume the ideal ordered structure. Real MnCoSb forms a superstructure instead, and its measured moment is nearer 4. For Z_t below 18, M is negative: the gapped channel then holds more electrons than the other.

Q: Is it not arbitrary to place the Fermi level in the gap?

A: It is a condition, and it can fail. To see whether it can be met, I keep the spin-down bands of the 18-electron model and lower the X d level for spin up by an exchange splitting Δ. Both channels are then filled to a common Fermi level. I scan Δ from 0 to 6 eV in steps of 0.1 eV, on a mesh of 8 points per direction. The rule holds first and last at the values below. A denser mesh shifts some of these ends, by up to about 0.3 eV:

Z_t = 18, M = 0: 0.0 and 0.9 eV
Z_t = 19, M = 1: 0.6 and 1.8 eV
Z_t = 20, M = 2: 1.0 and 2.4 eV
Z_t = 21, M = 3: 1.4 and 4.4 eV
Z_t = 22, M = 4: 1.7 and 6.0 eV

The last value is the end of the scan, so it is not an upper limit. Without exchange, the 22-electron case has M = 0, not 4. The electron count gives the moment once a suitable splitting exists; it does not say that the compound will develop one. I imposed Δ here and did not calculate it self-consistently. Spin-orbit coupling also mixes the two channels, so the integer is a statement about theory without it.

Q: How far should I trust a gap of 0.72 eV for real TiNiSn?

A: As an illustration of the mechanism, not as a prediction. The parameters are rough and were not fitted. Semilocal density-functional calculations for ordered TiNiSn give roughly 0.4 to 0.5 eV, so the model gap is on the large side. They also place the conduction minimum at X, not between Γ and X as here, so the model should not be used to count conduction valleys. Moving the Ti level by −0.2 or +0.2 eV changes it to 0.64 or 0.82 eV on the 8-point mesh; locating the conduction minimum between mesh points lowers these by up to 0.004 eV, to 0.63 and 0.82 eV. Adding metal s shells at 4 eV lowers it by about 0.01 eV. In this model, spin-orbit coupling with a strength ξ = 0.40 eV on Sn p and much less on the metals lowers it by 0.08 eV. The Sn share of the valence top accounts for the size: a p level with j = 3/2 rises by ξ/2, and 0.47 × 0.20 ≈ 0.09 eV. Real samples also depart from the perfect order assumed here. Extra Ni on the vacant fourth sublattice can put states in the gap, and gaps inferred from transport can be as small as roughly 0.1 eV.

Q: I measure thermoelectric properties up to 700 K. Does the material remain a semiconductor there?

A: With the model gap held fixed, kT is 0.026 eV at 300 K and 0.060 eV at 700 K. The factor exp(−gap/2kT), which dominates the thermal excitation of electron-hole pairs in an undoped crystal, rises from about 1 × 10⁻⁶ to 3 × 10⁻³. In a doped crystal with a fixed majority density, the minority density varies roughly as the square of this factor, so it grows far more steeply. Holding the gap fixed assumes that the nine bands stay separated; it does not show it. A smaller gap makes both factors larger: for 0.45 eV they are about 2 × 10⁻⁴ and 2 × 10⁻². If the gap were only 0.1 eV, kT at 700 K would exceed half of it, and the sample would no longer behave as a semiconductor with few thermal carriers. In a real sample, doping and defects also set the carrier density, so these factors are not carrier concentrations. The remaining values are in the numerical output.

Computed values

```
TiNiSn: valence electrons 18, Z_t-18 = 0
TiCoSb: valence electrons 18, Z_t-18 = 0
VCoSb: valence electrons 19, Z_t-18 = 1
MnCoSb: valence electrons 21, Z_t-18 = 3
MnNiSb: valence electrons 22, Z_t-18 = 4
levels Sn s, Sn p, Ni d, Ti d (eV): -9.0 -2.5 -2.0 -0.6
Ni-Ti dd sigma, pi, delta (eV): -0.75 0.5 -0.1
Ti-Ti dd; Ni-Ni dd (eV): (-0.12, 0.06, 0.0) (-0.03, 0.015, 0.0)
Sn-Sn pp; Ni-Sn pd; Ti-Sn pd (eV): (0.2, -0.05) (-0.5, 0.25) (-0.55, 0.25)
Sn s to Ni d, Ti d sigma (eV): -0.4 -0.5
site labels: p -> ['t2']  d -> ['e', 't2']
Gamma bands 1-1: a1 -9.000 eV, Ti d 0.00, Ni d 0.00
Gamma bands 2-4: t2 -3.226 eV, Ti d 0.04, Ni d 0.51
Gamma bands 5-6: e -2.612 eV, Ti d 0.23, Ni d 0.77
Gamma bands 7-9: t2 -1.364 eV, Ti d 0.30, Ni d 0.23
Gamma bands 10-12: t2 -0.260 eV, Ti d 0.66, Ni d 0.26
Gamma bands 13-14: e 0.237 eV, Ti d 0.77, Ni d 0.23
Gamma Ni-Ti mixing: e 1.200, t2 -0.733 eV
Gamma Sn p mixing with Ni d 1.052, Ti d 0.000 eV
gap on meshes 8, 12, 16: 0.7173, 0.7192, 0.7173 eV
gap shift, mesh 12 to 16: -0.0020 eV
valence top -1.364 eV at k = [0. 0. 0.] (2pi/a)
conduction bottom -0.646 eV at k = [0.   0.   0.75] (2pi/a)
band 9/10 separation at Gamma 1.104 eV
indirect separation after 8, 10 bands: -0.663, -0.346 eV
Ni-Ti d-d strength 0.00: indirect gap -0.187 eV
Ni-Ti d-d strength 0.25: indirect gap -0.068 eV
Ni-Ti d-d strength 0.50: indirect gap 0.186 eV
Ni-Ti d-d strength 0.75: indirect gap 0.482 eV
Ni-Ti d-d strength 1.00: indirect gap 0.717 eV
X nonbonding Ni, Ti: -1.925, -0.300; split 1.625 eV
equal d levels, d-d strength 1: X gap 0.000 eV
equal d levels, d-d strength 2: X gap 0.000 eV
polar case, Ti d at 0.5 eV: block gap 0.910, full gap 1.445 eV
electrons: Sn sp 7.18, Ni d 8.47, Ti d 2.35
Z_t 18: M = 0 muB for exchange 0.0 to 0.9 eV (scan 0-6)
Z_t 19: M = 1 muB for exchange 0.6 to 1.8 eV (scan 0-6)
Z_t 20: M = 2 muB for exchange 1.0 to 2.4 eV (scan 0-6)
Z_t 21: M = 3 muB for exchange 1.4 to 4.4 eV (scan 0-6)
Z_t 22: M = 4 muB for exchange 1.7 to 6.0 eV (scan 0-6)
Z_t 22 without exchange: M = 0.00 muB
metal s shells at 4.0 eV: gap 0.706, shift -0.011 eV
spin-orbit xi Sn p, Ni d, Ti d (eV): 0.4, 0.08, 0.02
gap with spin-orbit 0.633, shift -0.084 eV
Ti d level changed by -0.2 eV: gap 0.637 eV
Ti d level changed by +0.2 eV: gap 0.818 eV
300 K: kT 0.0259 eV, exp(-gap/2kT) 9.45e-07
700 K: kT 0.0603 eV, exp(-gap/2kT) 2.62e-03
```
